# Why HCl readsorption can leave thickness gradients after saturating precursor pulses

**Question.** An oxide film is grown by atomic layer deposition from a metal chloride and water. The chloride pulse is so long that extending it changes the growth nowhere on the surface, yet the thickness still varies along the gas flow. Can readsorbed HCl be the cause, and what decides whether the film is thinner or thicker downstream?

**Answer.**

**Mechanism**

When a chloride precursor reacts with a surface site, it releases HCl. The gas carries this HCl downstream, where it meets sites that are still free. There it competes with the precursor, and a site taken by HCl adds no metal in that cycle. If the feed itself is free of HCl, positions farther along the flow receive gas that has lost precursor and gained HCl.

This makes a gradient possible, but not yet a lasting one. Suppose both species adsorb reversibly and the pulse lasts until a steady state is reached. The net uptake of each species is then zero at every position, so the gas neither gains nor loses anything along the flow. Its composition equals that of the feed everywhere, and at one temperature and pressure the equilibrium isotherm then gives one coverage. In a simulated case the feed contains half as much HCl as precursor, HCl can desorb, and gas-phase HCl can remove bound precursor by the reverse of the uptake reaction. The smallest and largest precursor coverages are then both 0.6667, equal to the equilibrium value for this feed.

At uniform temperature and pressure, and without further reactions such as precursor decomposition, a gradient that survives a long pulse therefore needs a memory of the filling process. Blocking supplies it if HCl stays on its site for the whole pulse. Saturation then means that no free sites remain, not that the precursor holds all of them. The division of the sites was fixed while they were filling, and later precursor cannot change it. What is needed is the competitive Langmuir rate law, coupled to transport.

**The model**

Gas flows at constant velocity \(u\) through a channel of gap \(H\), both walls of which carry \(N_s\) sites per area. The reactants are dilute in a carrier gas, the temperature and pressure are uniform, the gas is well mixed across the gap, and diffusion along the flow is neglected. There are \(\sigma=2N_s/H\) sites per gas volume.

Let \(A\) and \(B\) be the number densities of precursor and HCl, and let \(\theta_0,\theta_A,\theta_B\) be the fractions of free, precursor-covered and HCl-blocked sites, with \(\theta_0+\theta_A+\theta_B=1\). Each precursor uptake takes one site and releases \(\nu\) HCl molecules; each readsorbed HCl takes one site. Both uptakes are irreversible for now:
\[
\frac{\partial\theta_A}{\partial t}=k_AA\theta_0,\qquad
\frac{\partial\theta_B}{\partial t}=k_BB\theta_0 .
\]
The gas balances are
\[
\frac{\partial A}{\partial t}+u\frac{\partial A}{\partial x}=-\sigma k_AA\theta_0,\qquad
\frac{\partial B}{\partial t}+u\frac{\partial B}{\partial x}=\sigma(\nu k_AA-k_BB)\theta_0 .
\]
The water step and the purges are assumed to restore the same free surface before every chloride pulse. HCl released in the water step is left out. The thickness is then proportional to the final \(\theta_A\).

Let \(A_0\) be the precursor density in the feed, and define
\[
a=\frac{A}{A_0},\quad b=\frac{B}{A_0},\quad r=\frac{k_B}{k_A},\quad
X=\frac{\sigma k_A}{u}x,\quad \tau=k_AA_0\left(t-\frac{x}{u}\right).
\]
The time \(\tau\) starts at each position when the first pulse gas arrives. By the chain rule,
\[
\frac{\partial}{\partial t}=k_AA_0\frac{\partial}{\partial\tau},\qquad
u\frac{\partial}{\partial x}=\sigma k_A\frac{\partial}{\partial X}-k_AA_0\frac{\partial}{\partial\tau}.
\]
In the sum the \(\tau\)-derivatives cancel, so gas storage in the channel is included without approximation:
\[
\frac{\partial a}{\partial X}=-a\theta_0,\qquad
\frac{\partial b}{\partial X}=(\nu a-rb)\theta_0,\qquad
\frac{\partial\theta_0}{\partial\tau}=-(a+rb)\theta_0 .
\]
The feed has \(a=1\) and \(b=\beta_0\), where \(\beta_0\) is zero for a clean feed.

**Composition of the gas**

Measure precursor depletion by \(\xi=-\ln a\). The first gas equation becomes \(\partial\xi/\partial X=\theta_0\). Dividing the HCl equation by this one removes \(\theta_0\):
\[
\frac{db}{d\xi}=\nu e^{-\xi}-rb .
\]
Multiplication by \(e^{r\xi}\) gives \(d(be^{r\xi})/d\xi=\nu e^{(r-1)\xi}\). Integrating from \(\xi=0\), where \(b=\beta_0\), yields
\[
b=\beta_0e^{-r\xi}+\nu\frac{e^{-r\xi}-e^{-\xi}}{1-r}.
\]
The HCl content thus depends on position and time through the depletion alone.

The competition is governed by \(\beta=b/a\), because the precursor wins a fraction \(a/(a+rb)=1/(1+r\beta)\) of the sites being filled. Since \(da/d\xi=-a\),
\[
\frac{d\beta}{d\xi}=\frac1a\frac{db}{d\xi}+\beta=\nu-(r-1)\beta .
\]
Release raises the ratio. If \(r>1\), HCl already in the gas is removed faster than precursor, which lowers it. These two effects compete for the sign of the gradient.

**The final coverage**

Let \(G(\xi)=\int_0^\xi(a+rb)\,d\xi'\). Inserting \(a\) and \(b\) and integrating each exponential gives
\[
G(\xi)=1-e^{-\xi}+\beta_0(1-e^{-r\xi})
+\nu\frac{(1-e^{-r\xi})-r(1-e^{-\xi})}{1-r}.
\]
In the site equation replace \(\theta_0\) by \(\partial\xi/\partial X\):
\[
\frac{\partial}{\partial X}\frac{\partial\xi}{\partial\tau}
=-(a+rb)\frac{\partial\xi}{\partial X}
=-\frac{\partial G(\xi)}{\partial X}.
\]
At the inlet \(\xi=0\) at all times, so \(\partial\xi/\partial\tau\) and \(G\) both vanish there. Integration from the inlet leaves
\[
\frac{\partial\xi}{\partial\tau}=-G(\xi),\qquad \xi(X,0)=X .
\]
The initial value follows from \(\partial\xi/\partial X=\theta_0=1\) on the fresh surface. Separating variables gives
\[
\tau=\int_\xi^X\frac{d\xi'}{G(\xi')} .
\]
Differentiating this with respect to \(X\) at fixed \(\tau\) gives \(0=1/G(X)-\theta_0/G(\xi)\), hence
\[
\theta_0=\frac{G(\xi)}{G(X)} .
\]
For small \(\xi\), \(G\approx(1+r\beta_0)\xi\). The integral for \(\tau\) therefore diverges as \(\xi\to0\): a long pulse drives \(\xi\), and with it \(\theta_0\), to zero.

The final precursor coverage is the uptake summed over the pulse. With \(d\tau=-d\xi/G(\xi)\), the factor \(G(\xi)\) cancels:
\[
\theta_A(X)=\int_0^\infty a\theta_0\,d\tau
=\int_0^X\frac{e^{-\xi}}{G(X)}\,d\xi
=\frac{1-e^{-X}}{G(X)} .
\]
Dividing numerator and denominator by \(1-e^{-X}\),
\[
\boxed{\;\frac1{\theta_A(X)}=1+\beta_0h+\nu\frac{h-r}{1-r},\qquad
h=\frac{1-e^{-rX}}{1-e^{-X}}\;}
\]
For \(r\to1\), put \(r=1-\epsilon\). To first order \(h=1-\epsilon X/(e^X-1)\), so the formula becomes \(1/\theta_A=1+\beta_0+\nu[1-X/(e^X-1)]\).

At a fixed feed ratio \(\beta_0\), the feed density \(A_0\) does not appear in the result. For a clean feed, a higher precursor pressure therefore fills the surface faster but leaves the same profile.

**The sign**

Collecting the terms in \(h\) and differentiating,
\[
\frac{d}{dX}\frac1{\theta_A}
=\left[\nu-(r-1)\beta_0\right]\frac{1}{1-r}\frac{dh}{dX}.
\]
With \(q=e^{-X}\), \(h=(1-q^r)/(1-q)\) is the slope of the chord of the curve \(q^r\) between \(q\) and 1. For \(r<1\) the curve is concave, and the chord steepens as \(q\) falls, that is, as \(X\) grows. For \(r>1\) it is convex and the chord flattens. In both cases \((dh/dX)/(1-r)\) is positive. Hence:

- if \(\nu>(r-1)\beta_0\), the film becomes thinner downstream;
- if \(\nu=(r-1)\beta_0\), it is uniform;
- if \(\nu<(r-1)\beta_0\), it becomes thicker downstream.

With a clean feed and positive \(r\) and \(\nu\), the film thins downstream. A rise requires \(r>1\) and enough HCl in the feed, \(\beta_0>\nu/(r-1)\): the ratio of HCl to precursor in the gas then falls along the flow.

Simulations with \(r=5\), \(\nu=1\) and a channel of length \(X=6\) show all three cases. For \(\beta_0=0\) the coverage falls from 0.976 in the first cell to 0.500 in the last. For \(\beta_0=0.25\) it is 0.444 in both. For \(\beta_0=1\) it rises from 0.169 to 0.333.

**Two limits**

At the inlet \(h\to r\) and \(\theta_A\to1/(1+r\beta_0)\): the feed composition sets the competition. Far downstream \(h\to1\) and
\[
\theta_A\to\frac1{1+\beta_0+\nu}.
\]
This value does not contain \(r\). In a long enough channel all HCl is eventually readsorbed, so each precursor uptake is accompanied by \(\beta_0+\nu\) blocked sites. The rate ratio sets how far downstream this balance is reached. For \(r\ll1\) the distance is about \(1/r\) in units of \(X\), because \(h\) approaches 1 through \(e^{-rX}\).

Near the inlet with a clean feed, expanding both exponentials to second order gives \(h\approx r[1+(1-r)X/2]\), so
\[
\theta_A\approx1-\frac{r\nu X}{2}.
\]
Since \(rX=\sigma k_Bx/u\), this first loss depends on the HCl rate coefficient and the flow velocity, but not on \(k_A\). If \(r\ll1\) and \(X\gg1\) while \(rX\ll1\), then \(h\approx rX\), and the loss is approximately \(r\nu(X-1)\). Its slope is twice that at the inlet.

**A channel in numbers**

Take round model parameters: 500 K, precursor pressure 10 Pa, molecular mass 190 u, \(N_s=4.0\times10^{18}\) m⁻², sticking probability \(s=1.0\times10^{-3}\) on free sites, \(H=2.0\) mm, \(u=2.0\) m/s and a surface 0.30 m long. The feed is clean, with \(\nu=1\) and weak readsorption, \(r=0.02\).

The mean molecular speed is \(\bar v=\sqrt{8k_BT/(\pi m)}=236\) m/s, where \(k_B\) in this one formula is Boltzmann's constant. The wall uptake velocity is \(w=s\bar v/4=0.0590\) m/s. Since \(k_A=w/N_s\), one unit of \(X\) corresponds to
\[
\frac{u}{\sigma k_A}=\frac{uH}{2w}
=\frac{2.0\times2.0\times10^{-3}}{2\times0.0590}\ \text{m}=3.39\ \text{cm}.
\]
The surface ends at \(X=0.30/0.0339=8.85\). There
\[
h=\frac{1-e^{-0.177}}{1-e^{-8.85}}=0.162,\qquad
\theta_A=\frac{1}{1+(0.162-0.020)/0.98}=0.873 .
\]
For the thickness scale, take 0.05 nm per cycle at full coverage and 1000 cycles. This growth is chosen separately from \(N_s\) and is not consistent with one metal atom on every site: \(4.0\times10^{18}\) metal atoms per m² would form about 0.13 nm of TiO₂. The coverages and relative thicknesses are unaffected, because \(N_s\) cancels from the reaction length and enters only the filling time. The thicknesses are:

| Position (m) | Coverage | Thickness (nm) |
|---|---|---|
| 0 | 1.000 | 50.0 |
| 0.10 | 0.960 | 48.0 |
| 0.20 | 0.914 | 45.7 |
| 0.30 | 0.873 | 43.7 |

The far end is 6.3 nm thinner, 13% of the inlet thickness, although HCl adsorbs with only one fiftieth of the precursor's rate coefficient. The middle third loses the most, as the limits suggest: the slope first grows from its inlet value, then weakens. It equals \(-\theta_A^2\,d(1/\theta_A)/dX\), and over this surface the fall of \(\theta_A^2\) contributes more to the weakening than the fall of \(e^{-rX}\). The far limit of 0.500 is not approached, since \(1/r=50\) units of \(X\) correspond to about 1.7 m.

The density \(n=1.449\times10^{21}\) m⁻³ gives a time unit \(N_s/(wn)=0.0468\) s. Pulses of 2 s and 8 s both leave a coverage of 0.8735 in the last simulated cell, whose centre lies slightly before the end of the surface. The extra 6 s do nothing. This separates the effect from simple underdosing, which a longer pulse would cure.

For an assumed diffusivity \(D=2.0\times10^{-3}\) m²/s, the ratio of \(D\) to the velocity times the reaction length is 0.030, as is the cross-gap ratio \(wH/(2D)\). Both must be small for the plug-flow model. The lighter HCl diffuses faster, so the axial condition is stricter for it.

**When HCl can leave**

Now let HCl desorb at rate \(k_d\). After the filling front has passed, \(A\approx A_0\) and little HCl remains in the gas. If \(k_d\ll k_AA_0\), a vacated site is soon taken by precursor, and if few vacated sites are blocked again,
\[
\frac{d\theta_B}{dt}\approx-k_d\theta_B .
\]
The deficit \(1-\theta_A\) then decays as \(e^{-k_dt}\). For \(k_d=0.50\) s⁻¹ in the same channel, the deficit in the last cell is 0.0575 after 2 s and 0.0078 after 6 s. The decay rate is \(\ln(0.0575/0.0078)/(4\ \text{s})=0.50\) s⁻¹, as expected.

As long as few vacated sites are blocked again, as with this clean feed and weak readsorption, the gradient after a pulse of duration \(t_p\) is thus nearly unchanged if \(k_dt_p\ll1\), partly removed if \(k_dt_p\) is about 1, and almost gone if \(k_dt_p\gg1\). With HCl in the feed, the precursor wins only a fraction of about \(1/(1+r\beta_0)\) of the vacated sites, and the decay rate falls to about \(k_d/(1+r\beta_0)\). Strong readsorption of the desorbed HCl also slows the decay downstream. Sites vacated during the purge can take up precursor only until the remaining precursor has been swept out of the channel. Those vacated later add no metal in that cycle.

**A dead-end trench**

In a narrow trench, diffusion replaces flow, and HCl can also escape through the mouth. With clean gas outside, \(B=0\) at the mouth and the coverage there is 1. Inside, HCl is present during filling and the coverage is lower.

Suppose the filling front lies at depth \(z\) and HCl is readsorbed within a distance \(\ell\) of it. If the precursor flux is \(J\), the HCl density near the front is of order \(J\ell/D_B\), where \(D_B\) is the HCl diffusivity. The escaping flux is of order \(D_BB/z\sim J\ell/z\), a fraction \(\ell/z\) of what is released. Deep inside an even deeper trench, nearly all HCl is readsorbed and the coverage tends to \(1/(1+\nu)\), as in the channel.

Simulations with quasi-steady diffusion, which neglects gas storage in the trench, used \(r=0.5\), \(\nu=1\) and an HCl diffusivity twice that of the precursor, with depth in units of \(\sqrt{D_A/(\sigma k_A)}\), where \(D_A\) is the precursor diffusivity. In a trench of depth 20 the coverage is 0.942 at 0.5, 0.631 at 5 and 0.557 at 10. At mid-depth of a trench of depth 40 it is 0.527. The excess over 0.5 falls from 0.057 to 0.027 as the depth of the point doubles, in line with the \(\ell/z\) estimate.

Near the closed end, at 19.5, the coverage is 0.381, well below 0.5. The deep value is therefore not a lower bound in a trench.

The numerical output below gives the remaining values and comparisons.

## Computed values

```
TESTS
largest gas-relation error (feed units): 1.9e-05
filling time, formula / simulation (time units): 3.000 / 2.995
largest final-profile error, r=0.5: 2.7e-05
feeds with r=5, nu=1, channel length X=6:
  b0=0.00: nu-(r-1)b0=+1.00, first cell 0.976, last cell 0.500
  b0=0.25: nu-(r-1)b0=+0.00, first cell 0.444, last cell 0.444
  b0=1.00: nu-(r-1)b0=-3.00, first cell 0.169, last cell 0.333
reversible case: isotherm 0.6667, simulated min/max 0.6667/0.6667
TRENCH: r=0.5, nu=1, HCl/precursor diffusivity ratio 2
  total depth 20, at 0.5: coverage 0.942
  total depth 20, at 2.0: coverage 0.792
  total depth 20, at 5.0: coverage 0.631
  total depth 20, at 10.0: coverage 0.557
  total depth 20, at 15.0: coverage 0.525
  total depth 20, at 19.5: coverage 0.381
mid-depth coverage, total depth 20 / 40: 0.557 / 0.527
CHANNEL EXAMPLE
temperature: 500 K; precursor pressure: 10 Pa; molecular mass: 190 u
site density: 4.0e+18 m^-2; sticking: 1.0e-03
gap: 2.0 mm; velocity: 2.0 m/s; length: 0.30 m
r: 0.02; nu: 1; b0: 0
mean molecular speed: 236.0 m/s
wall uptake velocity: 0.0590 m/s
precursor density: 1.449e+21 m^-3
reaction length: 3.39 cm; X at end: 8.85
time unit: 0.0468 s; gas hold-up: 0.362
assumed diffusivity: 2.0e-03 m^2/s
axial diffusion ratio D/(u*length unit): 0.030
cross-gap ratio (uptake velocity*gap/2)/D: 0.030
growth at full coverage: 0.05 nm/cycle; cycles: 1000
  x=0.00 m: coverage 1.0000, thickness 50.00 nm
  x=0.10 m: coverage 0.9603, thickness 48.02 nm
  x=0.20 m: coverage 0.9145, thickness 45.72 nm
  x=0.30 m: coverage 0.8732, thickness 43.66 nm
last-cell coverage, 2 s / 8 s pulse: 0.8735 / 0.8735
far-downstream coverage limit: 0.500
with HCl desorption rate 0.50 s^-1:
  last-cell deficit, 2 s / 6 s pulse: 0.0575 / 0.0078
  fitted deficit decay rate: 0.500 s^-1
```
